\section*{Friedel sum rule and Fumi theorem}

Independent electrons of mass $m$, two per orbital, occupy all levels up to $E_F$ at zero temperature. Energies are measured from the bottom of the band of a uniform electron gas. An impurity adds a spherical potential $V(r)$ that vanishes beyond a finite radius, and its excess charge is $Ze$. The number of levels below $E$, spin included, changes by $\Delta N(E)$.

\subsection*{Problem 1: counting displaced electrons}

Express $\Delta N(E)$ through the phase shifts $\delta_l(E)$, and state the condition for complete screening.

\textbf{Solution.} Enclose the system in a large sphere of radius $R$ with $u_l(R)=0$. For $E=\hbar^2k^2/2m>0$ the regular radial function at large $r$ is
\begin{equation}
u_l(r)\propto \sin\!\left(kr-\tfrac{l\pi}{2}+\delta_l\right).
\end{equation}
The phase is fixed by continuity: $\delta_l=0$ without the potential, and $\delta_l$ is followed at fixed $E$ while the potential is raised from zero to $V$.

By the oscillation theorem, the number of levels at or below $E$, for one spin and one $m_l$, equals the number of zeros of $u_l(r;E)$ in $0<r\le R$. Zeros enter or leave through $r=R$, because $u_l\propto r^{l+1}$ at the origin. With $\theta=kR-l\pi/2$ the count changes by $\lfloor(\theta+\delta_l)/\pi\rfloor-\lfloor\theta/\pi\rfloor$. Its average over one period of $\theta$, which removes the dependence on the wall, is $\delta_l/\pi$.

For $E<0$ define $\delta_l(E)=\pi n_l(E)$, where $n_l(E)$ is the number of bound levels below $E$ for one spin and one $m_l$. Then for both signs of $E$
\begin{equation}
\Delta N(E)=\frac{2}{\pi}\sum_l(2l+1)\,\delta_l(E).
\label{eq:count}
\end{equation}
Complete screening at fixed chemical potential means that the displaced electrons cancel the excess charge, $\Delta N(E_F)=Z$:
\begin{equation}
Z=\frac{2}{\pi}\sum_l(2l+1)\,\delta_l(E_F).
\label{eq:friedel}
\end{equation}
This is the Friedel sum rule.

\subsection*{Problem 2: the energy}

Find the change of the grand potential $\Omega=E_{\rm tot}-\mu N$ at fixed $\mu=E_F$, where $E_{\rm tot}$ is the sum of occupied one-electron energies. Relate it to the change of $E_{\rm tot}$ at fixed $\mu$ and at fixed $N$.

\textbf{Solution.} A level at $\varepsilon<\mu$ contributes $\varepsilon-\mu=-\int_\varepsilon^\mu dE$. Summing over levels gives $\Omega=-\int_{-\infty}^{\mu}N(E)\,dE$, so \eqref{eq:count} yields the Fumi theorem
\begin{equation}
\Delta\Omega=-\frac{2}{\pi}\sum_l(2l+1)\int_{-\infty}^{E_F}\delta_l(E)\,dE .
\label{eq:fumi}
\end{equation}
A bound level at $\varepsilon_b<0$ enters through $\delta_l=\pi$ between $\varepsilon_b$ and $0$. At fixed $\mu$ the definition of $\Omega$ gives
\begin{equation}
\Delta E_{\rm tot}\big|_\mu=\Delta\Omega+E_F\,\Delta N(E_F).
\label{eq:fixedmu}
\end{equation}
At fixed $N$ the chemical potential must shift by $-\Delta N/D$, where $D$ is the smoothed density of levels at $E_F$. Expanding $\Omega$ to second order in this shift gives
\begin{equation}
\Delta E_{\rm tot}\big|_N=\Delta\Omega+\frac{(\Delta N)^2}{2D}.
\end{equation}
Since $D$ grows in proportion to the volume, the last term vanishes for an infinite host. The integral in \eqref{eq:fumi} is therefore the energy change at fixed electron number and the grand-potential change at fixed chemical potential.

\subsection*{Problem 3: Fermi level in a gap}

A defect potential $V$ acts on finitely many orbitals of a host with Hamiltonian $H_0$ and a gap. Show that the displaced electron number is an integer when $E_F$ lies in the gap, away from any defect level.

\textbf{Solution.} Let $G_0(z)=(z-H_0)^{-1}$. Factorising the determinant gives
\begin{equation}
\det(z-H_0-V)=\det(z-H_0)\,\mathcal D(z),\qquad \mathcal D(z)=\det\left[1-G_0(z)V\right].
\end{equation}
The trace of a resolvent is the logarithmic derivative of its determinant. The change of the density of levels per spin is therefore
\begin{equation}
\Delta g(E)=-\frac1\pi\,{\rm Im}\,\frac{d}{dE}\ln\mathcal D(E+i0)=\frac1\pi\frac{d\eta}{dE},\qquad \eta=-\arg\mathcal D(E+i0).
\end{equation}
As $E\to-\infty$, $\mathcal D\to1$, and $\eta$ starts from zero. Hence $\Delta N(E)=2\eta(E)/\pi$, and $\eta$ takes the place of $\sum_l(2l+1)\delta_l$.

In the gap $G_0(E)$ is Hermitian, so $\mathcal D^*=\det(1-VG_0)=\mathcal D$ is real. Away from defect levels it is also nonzero, so $\eta=p\pi$ with integer $p$, and $\Delta N=2p$. The same argument in each symmetry channel makes each channel phase a multiple of $\pi$. With spin degeneracy, $\Delta N=Z$ can then be met if and only if $Z$ is the even integer $2p$.

\subsection*{Problem 4: phase shifts of a screened attractive centre}

Let $V=-V_0$ for $r<a$ and $V=0$ outside. Find $\delta_l$ in terms of $x=ka$ and $\gamma=2mV_0a^2/\hbar^2$.

\textbf{Solution.} With $K=\sqrt{x^2+\gamma}$, the radial function is $j_l(Kr/a)$ inside and proportional to $\cos\delta_l\,j_l(kr)-\sin\delta_l\,y_l(kr)$ outside. Here $j_l$ and $y_l$ are spherical Bessel functions, with $y_0(x)=-\cos x/x$. Equating logarithmic derivatives at $r=a$ and using $xf_l'=lf_l-xf_{l+1}$ for both kinds gives
\begin{equation}
\tan\delta_l=\frac{K j_l(x)j_{l+1}(K)-x j_{l+1}(x)j_l(K)}{K y_l(x)j_{l+1}(K)-x y_{l+1}(x)j_l(K)} .
\label{eq:well}
\end{equation}
To fix the branch, let $q=\sqrt\gamma<\pi/2$. As $x\to0$, the denominator times $x^{l+1}$ tends to $\cos q$ for $l=0$ and to $(2l-1)!!\,q\,j_{l-1}(q)$ for $l\ge1$. Both limits are positive, also for every weaker well, so $\delta_l\to0$ as $x\to0$. As long as the denominator stays positive when $x$ grows, $\delta_l$ is the principal arctangent.

To first order in $\gamma$, $\delta_l=\gamma x\int_0^1 j_l^2(xs)\,s^2ds$. With $\sum_l(2l+1)j_l^2=1$ this gives
\begin{equation}
\sum_l(2l+1)\delta_l=\frac{\gamma x}{3}+O(\gamma^2).
\label{eq:born}
\end{equation}

\subsection*{Problem 5: a proton in a metal line}

Model a metal line as jellium with the assumed density parameter $r_s=$ 4, so that a sphere of radius $r_sa_0$ contains one electron of the unperturbed gas. A proton, $Z=1$, is represented by the well of Problem 4 with the assumed radius $a=r_sa_0$. Determine $V_0$ from complete screening, and then find the energy changes.

\textbf{Solution.} The electron density is $n=3/(4\pi a^3)$, and $k_F=(3\pi^2n)^{1/3}$ gives
\begin{equation}
x_F=k_Fa=\left(\frac{9\pi}{4}\right)^{1/3}.
\end{equation}
Numerically, $a=$ 2.12 Å, $x_F=$ 1.92 and $E_F=$ 3.13 eV.

The sum rule \eqref{eq:friedel} with \eqref{eq:well} is one equation for $\gamma$:
\begin{equation}
\sum_{l=0}^{4}(2l+1)\,\delta_l(x_F,\gamma)=\frac{\pi}{2}.
\end{equation}
Its root is $\gamma=$ 2.18, or $V_0=$ 1.85 eV. This lies below $\pi^2/4$, so the well has no bound level. At this $\gamma$ the denominator of \eqref{eq:well} is positive at twenty equally spaced $x$ up to $x_F$ for each $l$ kept, in accord with the principal branch. The phases at $E_F$ are as follows.

\begin{center}
\begin{tabular}{ccc}
$l$ & $\delta_l(E_F)$ & $(2/\pi)(2l+1)\delta_l(E_F)$\\ \hline
0 & 0.614 & 0.391\\
1 & 0.269 & 0.513\\
2 & 0.0278 & 0.0884\\
3 & 0.00162 & 0.00720\\
4 & 6.15 × 10⁻⁵ & 3.52 × 10⁻⁴
\end{tabular}
\end{center}

The last column adds up to $Z=1$. The $l=1$ channels together displace more charge than the $l=0$ channel. At the same $\gamma$, the omitted $l=5$ term would add 1.1 × 10⁻⁵ electrons.

With $E=\hbar^2x^2/2ma^2$ and no bound level, the Fumi theorem \eqref{eq:fumi} becomes
\begin{equation}
\Delta\Omega=-\frac{2}{\pi}\,\frac{\hbar^2}{2ma^2}\int_0^{x_F}2x\sum_{l=0}^{4}(2l+1)\,\delta_l(x,\gamma)\,dx .
\end{equation}
The result is $\Delta\Omega=$ −2.50 eV. This is also the change of the one-electron energy sum at fixed electron number in an infinite host. At fixed chemical potential one electron enters from the reservoir, and \eqref{eq:fixedmu} gives $\Delta E_{\rm tot}|_\mu=$ 0.637 eV.

The first-order phases \eqref{eq:born} provide a check. Inserted into \eqref{eq:fumi}, they give
\begin{equation}
\Delta\Omega^{(1)}=-\frac{4x_F^3}{9\pi}\,V_0=-V_0,
\end{equation}
which is the well depth times the one electron that the unperturbed gas holds inside the well. The full $\Delta\Omega$ lies below this value, as required by the concavity of the ground-state grand potential in the strength of the potential. These energies belong to the well model with independent electrons in a given potential.